**Heitler-London exchange and valley interference for two silicon donors**

The program evaluates $J=E_T-E_S=2[S^2C-K+2S(Sv-w)]/(1-S^4)$ for two phosphorus donors on the same silicon sublattice. Here $S$ is the orbital overlap, $C$ and $K$ are the direct and exchange repulsions, $v=\langle A|V_B|A\rangle$ and $w=\langle A|V_A|B\rangle$. The valley phases enter $S$, $w$ and $K$ through $c_i=\cos(k_0R_i)$, where $\mathbf R$ is the donor separation and $k_0$ the valley wavevector. Assertions compare the spin formula with explicit two-electron states, the Gaussian integrals with closed hydrogen-molecule results, and the donor energy with its analytic formula. A further assertion compares the interference law with a calculation that keeps all six plane-wave valleys, for a two-Gaussian envelope at two sites. The program also asserts that the exchange along $[110]$ falls steadily when all $c_i=1$ but rises at least once when the true phases are used. In the output, one lattice step of 0.384 nm changes $J$ from 508 to $-5$ µeV, while the value without valley phases changes from 580 to 486 µeV. Contracting the envelope to allow for the measured binding, while leaving the short-range core potential out of $w$, lowers the first value to 141 µeV.

## Check in Python

```python
"""
Heitler-London exchange of two phosphorus donors in silicon.

Result under test, with J = E(triplet) - E(singlet):
    J = 2 [S^2 C - K + 2 S (S v - w)] / (1 - S^4)
    S = mean(c_i S_i),  w = mean(c_i w_i),  K = sum(c_i c_j K_ij) / 9
    c_i = cos(k0 R_i),  i = x, y, z
S: overlap; C, K: direct and exchange repulsion;
v = <A|V_B|A>, w = <A|V_A|B>: attraction to a donor;
S_i, w_i, K_ij: the same integrals over the smooth valley envelopes.
The two donors are identical and related by inversion.
An envelope is exp(-s), s^2 = sum (x_k / length_k)^2, written as a sum of
Gaussians, so that Coulomb integrals reduce to one numerical integral.
Lengths are in nm and energies in meV, except in the hydrogen test (atomic units).
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize
from scipy.special import expi

LOG_STEP = 0.35
T_NODES = np.exp(np.arange(np.log(1e-5), np.log(1e3), LOG_STEP))
T_WEIGHTS = 2 / np.sqrt(np.pi) * LOG_STEP * T_NODES
ORIGIN = np.zeros(3)


def fit_exponential(alphas, s_max):
    """Gaussian expansion of exp(-s), fitted for relative error, normalized."""
    s = np.geomspace(0.03, s_max, 400)[:, None]
    design = np.exp(s - alphas * s**2)
    coefs = np.linalg.lstsq(design, np.ones(len(s)), rcond=None)[0]
    sums = alphas[:, None] + alphas
    norm = coefs @ ((np.pi / sums)**1.5 / np.pi) @ coefs
    return alphas, coefs / np.sqrt(norm)


def pair_cloud(gauss, len1, cen1, len2, cen2, wave1=None, wave2=None):
    """Product of two envelopes, optionally with their valley plane waves."""
    alphas, coefs = gauss
    e1 = (alphas / len1[:, None]**2)[:, :, None]
    e2 = (alphas / len2[:, None]**2)[:, None, :]
    c1, c2 = cen1[:, None, None], cen2[:, None, None]
    total = e1 + e2
    reduced = e1 * e2 / total
    centre = (e1 * c1 + e2 * c2) / total
    log = -(reduced * (c1 - c2)**2).sum(0)
    weight = np.outer(coefs, coefs) * np.sqrt(np.pi**3 / total.prod(0))
    weight = weight / (np.pi * np.sqrt(len1.prod() * len2.prod()))
    if wave1 is None:
        if np.array_equal(cen1, cen2):
            # identical envelopes: count each unordered Gaussian pair once
            n = len(alphas)
            weight = weight * (2 * np.triu(np.ones((n, n))) - np.eye(n))
        size = np.abs(weight) * np.exp(log)
        keep = size > 1e-9 * size.max()
    else:
        kappa = (wave2 - wave1)[:, None, None]
        log = (log + 1j * (kappa * centre).sum(0)
               - (kappa**2 / (4 * total)).sum(0)
               + 1j * (wave1 @ cen1 - wave2 @ cen2))
        centre = centre + 1j * kappa / (2 * total)
        keep = np.ones(weight.shape, dtype=bool)
    return (weight[keep], log[keep], total[:, keep],
            centre[:, keep], reduced[:, keep])


def point_charge(position):
    return (np.ones(1), np.zeros(1), np.full((3, 1), 1e12), position[:, None])


def charge(cloud):
    return float(np.sum(cloud[0] * np.exp(cloud[1])).real)


def coulomb(one, two):
    """Double integral of one(r) two(r') / |r - r'|."""
    p1, p2 = one[2][:, :, None], two[2][:, None, :]
    red = p1 * p2 / (p1 + p2)
    strength = red * (one[3][:, :, None] - two[3][:, None, :])**2
    log = one[1][:, None] + two[1][None, :]
    weight = np.outer(one[0], two[0]) * np.sqrt(red[0] * red[1] * red[2])
    result = 0.0
    for t, t_weight in zip(T_NODES, T_WEIGHTS):
        den = red + t * t
        power = log - t * t * (strength / den).sum(0)
        root = np.sqrt(den[0] * den[1] * den[2])
        result += t_weight * np.sum(weight / root * np.exp(power))
    return float(np.real(result))


def kinetic(cloud, separation, inverse_mass, scale):
    mu = cloud[4]
    x2 = separation[:, None]**2
    local = (inverse_mass[:, None] * 2 * mu * (1 - 2 * mu * x2)).sum(0)
    return scale * float(np.sum(cloud[0] * np.exp(cloud[1]) * local))


def symmetric_table(first, second):
    table = np.zeros((3, 3))
    for i in range(3):
        for j in range(i, 3):
            table[i, j] = table[j, i] = coulomb(first[i], second[j])
    return table


def site_integrals(sep, lengths, inv_mass, kin, coul, gauss):
    aa = [pair_cloud(gauss, q, ORIGIN, q, ORIGIN) for q in lengths]
    bb = [pair_cloud(gauss, q, sep, q, sep) for q in lengths]
    ab = [pair_cloud(gauss, q, ORIGIN, q, sep) for q in lengths]
    at_a, at_b = point_charge(ORIGIN), point_charge(sep)
    m = {"aa": aa, "ab": ab}
    m["S"] = np.array([charge(q) for q in ab])
    m["w"] = -coul * np.array([coulomb(q, at_a) for q in ab])
    m["v"] = -coul * np.mean([coulomb(q, at_b) for q in aa])
    m["K"] = coul * symmetric_table(ab, ab)
    m["C"] = coul * symmetric_table(aa, bb).mean()
    own = [kinetic(aa[i], ORIGIN, inv_mass[i], kin)
           - coul * coulomb(aa[i], at_a) for i in range(3)]
    m["own"] = np.mean(own)
    m["kin_ab"] = np.array([kinetic(ab[i], sep, inv_mass[i], kin)
                            for i in range(3)])
    return m


def spin_splitting(s, c, k, h_aa, h_ab):
    """Triplet minus singlet energy for two equivalent orbitals."""
    return 2 * (s * s * c - k + 2 * s * (s * h_aa - h_ab)) / (1 - s**4)


def exchange(m, phases, keep_residual=False):
    """keep_residual uses the full one-electron expectation values."""
    s, w = np.mean(phases * m["S"]), np.mean(phases * m["w"])
    k = phases @ m["K"] @ phases / 9
    h_aa, h_ab = m["v"], w
    if keep_residual:
        h_aa = m["own"] + m["v"]
        h_ab = np.mean(phases * m["kin_ab"]) + 2 * w
    return spin_splitting(s, m["C"], k, h_aa, h_ab)


# Test: energy formula against explicit two-electron states in a finite basis.
# Reversing the basis order is the mirror operation that swaps the donors.
rng = np.random.default_rng(3)
h = rng.normal(size=(6, 6))
h = h + h.T
h = h + h[::-1, ::-1]
rep = rng.normal(size=(6, 6))
rep = rep + rep.T
rep = rep + rep[::-1, ::-1]
fa = rng.normal(size=6)
fa = fa / np.linalg.norm(fa)
fb = fa[::-1]
assert abs(fa @ h @ fa - fb @ h @ fb) < 1e-10


def pair_energy(sign):
    state = np.outer(fa, fb) + sign * np.outer(fb, fa)
    image = h @ state + state @ h + rep * state
    return np.sum(state * image) / np.sum(state**2)


toy_direct = pair_energy(-1) - pair_energy(1)
toy_formula = spin_splitting(fa @ fb, fa**2 @ rep @ fb**2,
                             (fa * fb) @ rep @ (fa * fb),
                             fa @ h @ fa, fa @ h @ fb)
assert abs(toy_direct - toy_formula) < 1e-9 * (1 + abs(toy_direct))

# Test: Gaussian engine against closed hydrogen-molecule integrals
gauss = fit_exponential(np.geomspace(0.03, 120, 14), 10.0)
r = 5.0
ones = np.ones((3, 3))
hyd = site_integrals(np.array([3.0, 0.0, 4.0]), ones, ones, 0.5, 1.0, gauss)
s_h = np.exp(-r) * (1 + r + r * r / 3)
s_p = np.exp(r) * (1 - r + r * r / 3)
c_h = 1/r - np.exp(-2*r) * (1/r + 11/8 + 3*r/4 + r*r/6)
k_h = (-np.exp(-2*r) * (-25/8 + 23*r/4 + 3*r*r + r**3/3)
       + 6/r * (s_h**2 * (np.euler_gamma + np.log(r))
                + s_p**2 * expi(-4*r) - 2*s_h*s_p*expi(-2*r))) / 5
v_h = -(1/r - np.exp(-2*r) * (1 + 1/r))
w_h = -np.exp(-r) * (1 + r)
j_closed = spin_splitting(s_h, c_h, k_h, v_h, w_h)
j_engine = exchange(hyd, np.ones(3))
j_engine_full = exchange(hyd, np.ones(3), True)
assert abs(j_engine / j_closed - 1) < 0.01
assert abs(j_engine_full / j_closed - 1) < 0.02

# Silicon parameters (rough typical values) and variational donor envelope
a_si, k_fraction, eps = 0.543, 0.85, 11.7
m_t, m_l = 0.19, 0.92
k0 = k_fraction * 2 * np.pi / a_si
kin = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e3 * 1e18
coul = sc.e / (4 * np.pi * sc.epsilon_0 * eps) * 1e3 * 1e9


def donor_energy(x):
    a, b = x
    if not a > b > 0:
        return 1e6
    t = kin * (2 / (m_t * a * a) + 1 / (m_l * b * b)) / 3
    root = np.sqrt(a * a - b * b)
    return t - coul * np.arcsin(root / a) / root


best = minimize(donor_energy, [2.5, 1.5], method="Nelder-Mead",
                options={"xatol": 1e-8, "fatol": 1e-10})
a_len, b_len = best.x
e_donor = best.fun
lengths = np.full((3, 3), a_len)
np.fill_diagonal(lengths, b_len)
inv_mass = np.full((3, 3), 1 / m_t)
np.fill_diagonal(inv_mass, 1 / m_l)


def lattice_case(n, used_gauss=gauss, used_lengths=lengths):
    sep = a_si / 2 * np.array(n, dtype=float)
    m = site_integrals(sep, used_lengths, inv_mass, kin, coul, used_gauss)
    return sep, np.cos(k0 * sep), m


base_n, weak_n = (36, 0, 0), (37, 1, 0)
near = [base_n, (36, 1, 1), (35, 1, 0), weak_n, (38, 0, 0)]
diagonal = [(n, n, 0) for n in range(24, 30)]
results = {}
for n in near + diagonal:
    assert sum(n) % 2 == 0
    sep, phases, m = lattice_case(n)
    results[n] = (sep, phases, m, 1e3 * exchange(m, np.ones(3)),
                  1e3 * exchange(m, phases))
sep, phases, base, j_smooth, j_base = results[base_n]
assert abs(base["own"] / e_donor - 1) < 5e-3

# Test: interference law against orbitals with all six oscillating valleys
waves = [sign * k0 * np.eye(3)[i] for i in range(3) for sign in (1, -1)]
valley_lengths = [lengths[i] for i in range(3) for sign in (1, -1)]
short_gauss = fit_exponential(np.array([0.15, 0.85]), 5.0)


def oscillating_cloud(cen1, cen2):
    parts = [pair_cloud(short_gauss, valley_lengths[i], cen1,
                        valley_lengths[j], cen2, waves[i], waves[j])
             for i in range(6) for j in range(6)]
    joined = [np.concatenate([p[q] for p in parts], axis=-1)
              for q in range(4)]
    joined[0] = joined[0] / 6
    return joined


valley_check = {}
for n in (base_n, weak_n):
    d, c, m = lattice_case(n, short_gauss)
    ab = oscillating_cloud(ORIGIN, d)
    aa, bb = oscillating_cloud(ORIGIN, ORIGIN), oscillating_cloud(d, d)
    direct = spin_splitting(charge(ab), coul * coulomb(aa, bb),
                            coul * coulomb(ab, ab),
                            -coul * coulomb(aa, point_charge(d)),
                            -coul * coulomb(ab, point_charge(ORIGIN)))
    smooth = exchange(m, np.ones(3))
    law = exchange(m, c)
    assert abs(direct - law) < 0.08 * abs(smooth)
    valley_check[n] = (direct / smooth, law / smooth)

# Test: valley phases, not the smooth envelope, cause the oscillation
smooth_scan = np.array([results[n][3] for n in diagonal])
real_scan = np.array([results[n][4] for n in diagonal])
assert np.all(np.diff(smooth_scan) < 0)
assert np.any(np.diff(real_scan) > 0)
assert abs(results[weak_n][4]) < 0.1 * j_base

# Sizes of neglected effects at the first site
binding = 46.0
shrink = np.sqrt(abs(e_donor) / binding)
m_small = lattice_case(base_n, gauss, lengths * shrink)[2]
j_small = 1e3 * exchange(m_small, phases)
s = np.mean(phases * base["S"])
tail = np.mean(phases * np.exp(-np.sqrt(((sep / lengths)**2).sum(1))))
j_core = 1e3 * 4 * s * (binding - abs(e_donor)) * tail
j_residual = 1e3 * exchange(base, phases, True)
onsite = coul * symmetric_table(base["aa"], base["aa"]).mean()
hybrid = coul * np.array([np.mean([coulomb(p, q) for p in base["aa"]])
                          for q in base["ab"]])
mix = np.mean(phases * hybrid)
w, v, c_rep = np.mean(phases * base["w"]), base["v"], base["C"]
k_rep = phases @ base["K"] @ phases / 9
even = (2 * (v + w) / (1 + s)
        + (2*onsite + 2*c_rep + 8*mix + 4*k_rep) / (4 * (1 + s)**2))
odd = (2 * (v - w) / (1 - s)
       + (2*onsite + 2*c_rep - 8*mix + 4*k_rep) / (4 * (1 - s)**2))
link = (onsite - c_rep) / (2 * (1 - s * s))
singlet = np.linalg.eigvalsh([[even, link], [link, odd]])[0]
triplet = (2 * v - 2 * s * w + c_rep - k_rep) / (1 - s * s)
j_ionic = 1e3 * (triplet - singlet)
assert j_ionic >= j_base - 1e-6
mismatch = 2 * (1 - k_fraction) * 2 * np.pi / a_si
straggle = 5.0
site_count = 4 / a_si**3 * 4 * np.pi / 3 * straggle**3
kb = sc.k / sc.e * 1e6

S, W, K = base["S"], base["w"], base["K"]
j_table = 2e3 * (np.outer(S, S) * (c_rep + 2 * v) - K
                 - np.outer(S, W) - np.outer(W, S))

print(f"lattice constant {a_si} nm, k0 {k0:.3f} 1/nm")
print(f"k0 fraction {k_fraction}, permittivity {eps}")
print(f"masses transverse {m_t}, longitudinal {m_l} m0")
print(f"hbar^2/2m0 {kin:.3f} meV nm^2, e^2/(4 pi eps) {coul:.2f} meV nm")
print(f"envelope a {a_len:.3f} nm, b {b_len:.3f} nm")
print(f"donor energy: formula {e_donor:.3f} meV")
print(f"donor energy: Gaussians {base['own']:.3f} meV")
print(f"H2 test R=5 bohr: closed J {j_closed:.6f} hartree")
print(f"H2 test: engine J {j_engine:.6f} hartree")
print(f"H2 test: engine J with kinetic {j_engine_full:.6f} hartree")
print("two-Gaussian valley test, J / J(all c=1):")
for n, (direct, law) in valley_check.items():
    print(f" {n}: all valleys {direct:.4f}, law {law:.4f}")
print(f"first site {base_n}, R {np.linalg.norm(sep):.3f} nm")
print(f" S_x {S[0]:.6f}, S_y=S_z {S[1]:.6f}, S {s:.6f}")
print(f" w_x {W[0]:.5f}, w_y=w_z {W[1]:.5f}, w {w:.5f} meV")
print(f" v {v:.5f} meV, C {c_rep:.5f} meV, K {k_rep:.6f} meV")
print(f" K_xx {K[0,0]:.6f}, K_xy {K[0,1]:.6f} meV")
print(f" K_yy {K[1,1]:.6f}, K_yz {K[1,2]:.6f} meV")
print(f" j_xx {j_table[0,0]:.3f}, j_xy {j_table[0,1]:.3f} ueV")
print(f" j_yy {j_table[1,1]:.3f}, j_yz {j_table[1,2]:.3f} ueV")
print("site, R (nm), c_x c_y c_z, J(all c=1) and J (ueV):")
for n in near + diagonal:
    d, c, m, j0, j1 = results[n]
    print(f" {n} {np.linalg.norm(d):.3f}"
          f" | {c[0]:.3f} {c[1]:.3f} {c[2]:.3f} | {j0:.2f} {j1:.3f}")
print("neglected effects at first site:")
print(f" rough measured binding {binding:.0f} meV, shrink {shrink:.3f}")
print(f" J with shrunken envelope {j_small:.2f} ueV")
print(f" short-range core term in J about {j_core:.2f} ueV")
print(f" J keeping trial-envelope residual {j_residual:.2f} ueV")
print(f" J with ionic configurations {j_ionic:.2f} ueV")
print(f" on-site repulsion {onsite:.2f} meV, S^4 {s**4:.2e}")
print(f" opposite-valley q (zero weight by symmetry) {mismatch:.3f} 1/nm")
print(f" 1/(q a)^2 {1/(mismatch*a_len)**2:.4f},"
      f" 1/(q b)^2 {1/(mismatch*b_len)**2:.4f}")
print(f" J/kB {j_base/kb:.3f} K, kB T at 4 K {4*kb:.1f} ueV")
print(f" rough straggle {straggle:.0f} nm: {site_count:.0f} sites in sphere")
print("verified")
```

Printed output:

```
lattice constant 0.543 nm, k0 9.836 1/nm
k0 fraction 0.85, permittivity 11.7
masses transverse 0.19, longitudinal 0.92 m0
hbar^2/2m0 38.100 meV nm^2, e^2/(4 pi eps) 123.07 meV nm
envelope a 2.436 nm, b 1.397 nm
donor energy: formula -29.607 meV
donor energy: Gaussians -29.604 meV
H2 test R=5 bohr: closed J 0.004447 hartree
H2 test: engine J 0.004449 hartree
H2 test: engine J with kinetic 0.004448 hartree
two-Gaussian valley test, J / J(all c=1):
 (36, 0, 0): all valleys 0.9547, law 0.9436
 (37, 1, 0): all valleys -0.0121, law -0.0118
first site (36, 0, 0), R 9.774 nm
 S_x 0.022209, S_y=S_z 0.187756, S 0.122883
 w_x -0.49902, w_y=w_z -5.12599, w -3.36593 meV
 v -12.62341 meV, C 12.58718 meV, K 0.381969 meV
 K_xx 0.010413, K_xy 0.094296 meV
 K_yy 0.897493, K_yz 0.879149 meV
 j_xx 11.017, j_xy 120.901 ueV
 j_yy 1162.188, j_yz 1198.877 ueV
site, R (nm), c_x c_y c_z, J(all c=1) and J (ueV):
 (36, 0, 0) 9.774 | -0.309 1.000 1.000 | 579.82 508.309
 (36, 1, 1) 9.782 | -0.309 -0.891 -0.891 | 574.75 427.677
 (35, 1, 0) 9.506 | 0.707 -0.891 1.000 | 685.50 -3.061
 (37, 1, 0) 10.049 | -0.156 -0.891 1.000 | 485.62 -5.180
 (38, 0, 0) 10.317 | 0.588 1.000 1.000 | 409.83 395.756
 (24, 24, 0) 9.215 | 0.309 0.309 1.000 | 479.32 258.816
 (25, 25, 0) 9.599 | -0.707 -0.707 1.000 | 363.90 46.241
 (26, 26, 0) 9.983 | 0.951 0.951 1.000 | 275.76 266.267
 (27, 27, 0) 10.367 | -0.988 -0.988 1.000 | 208.64 18.670
 (28, 28, 0) 10.751 | 0.809 0.809 1.000 | 157.64 138.495
 (29, 29, 0) 11.135 | -0.454 -0.454 1.000 | 118.97 34.126
neglected effects at first site:
 rough measured binding 46 meV, shrink 0.802
 J with shrunken envelope 140.94 ueV
 short-range core term in J about 96.42 ueV
 J keeping trial-envelope residual 564.86 ueV
 J with ionic configurations 553.46 ueV
 on-site repulsion 36.49 meV, S^4 2.28e-04
 opposite-valley q (zero weight by symmetry) 3.471 1/nm
 1/(q a)^2 0.0140, 1/(q b)^2 0.0425
 J/kB 5.899 K, kB T at 4 K 344.7 ueV
 rough straggle 5 nm: 13082 sites in sphere
verified
```
